# Coupling of Orthogonal p-Orbital Chains by One Tilted Contact: a numerical check

```python
# Result under test: a p-p contact turned by a small angle theta from x towards y
# couples p_x on one atom to p_y on the other by
#     t = (V_sigma - V_pi) sin(theta) cos(theta) ~ (V_sigma - V_pi) theta.
# V_sigma, V_pi: two-centre p-p integrals along and across the contact.
# Orbital axes stay fixed; theta is in radians inside the program.
# Model energies are in eV and lengths in nm; Gaussian integrals are in atomic units.
import numpy as np
from scipy import constants as const
from pyscf import gto

V_SIGMA, V_PI = 2.0, -0.5
CONTACT_NM = 0.30
TILT = np.radians(2.0)
DIFFERENCE = V_SIGMA - V_PI


def contact_block(vector, sigma=V_SIGMA, pi=V_PI):
    n = np.asarray(vector, float)
    n = n / np.linalg.norm(n)
    return pi * np.eye(3) + (sigma - pi) * np.outer(n, n)


# Direct integrals for two unlike centres, each with one p shell.
def gaussian_pair(position):
    return gto.M(atom=[["H", (0, 0, 0)], ["Li", tuple(position)]],
                 basis={"H": [[1, [0.12, 1.0]]], "Li": [[1, [0.15, 1.0]]]},
                 unit="Bohr", verbose=0)


def gaussian_block(position):
    mol = gaussian_pair(position)
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    return h[:3, 3:]


bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
distance = CONTACT_NM / bohr_nm
straight = gaussian_block((distance, 0, 0))
g_sigma, g_pi = straight[0, 0], straight[1, 1]
assert g_sigma > 0 > g_pi
assert np.allclose(straight, np.diag(np.diag(straight)), atol=1e-10)
for angle in np.radians([-25, 2, 10, 40]):
    direction = np.array([np.cos(angle), np.sin(angle), 0])
    direct = gaussian_block(distance * direction)
    assert np.allclose(direct, contact_block(direction, g_sigma, g_pi), atol=1e-9)

# Slope for a transverse shift, including the small change in contact length.
step = 1e-3 * distance
slope_direct = (gaussian_block((distance, step, 0))[0, 1]
                - gaussian_block((distance, -step, 0))[0, 1]) / (2 * step)
slope_formula = (g_sigma - g_pi) / distance
assert np.isclose(slope_direct, slope_formula, rtol=1e-4)

# One off-axis charge breaks the two-centre rule; its mirror image restores zero.
pair = gaussian_pair((distance, 0, 0))
off_axis = []
for side in (1, -1):
    with pair.with_rinv_origin((0.5 * distance, side * distance, 0)):
        off_axis.append(-pair.intor("int1e_rinv")[0, 4])
assert abs(off_axis[0]) > 1e-5
assert abs(sum(off_axis)) < 1e-10

# Moving the middle atom of a straight chain tilts its contacts oppositely.
trio = gto.M(atom=[["H", (-distance, 0, 0)], ["H", (0, 0.03 * distance, 0)],
                   ["H", (distance, 0, 0)]], basis={"H": [[1, [0.12, 1.0]]]},
             unit="Bohr", spin=1, verbose=0)
kinetic = trio.intor("int1e_kin")
assert abs(kinetic[0, 4]) > 1e-6
assert np.isclose(kinetic[0, 4], -kinetic[6, 4], rtol=1e-8)

# T-junction: four row atoms end at A; B is the middle of a five-atom column.
ATOM_A, ATOM_B = 3, 6


def junction(angle, offset=0.0):
    row = [(-k, 0, 0) for k in (3, 2, 1, 0)]
    column = [(np.cos(angle), np.sin(angle) + j, 0) for j in range(-2, 3)]
    positions = np.array(row + column, float)
    signs = [(-1) ** k for k in (3, 2, 1, 0)]
    signs += [-(-1) ** abs(j) for j in range(-2, 3)]
    h = np.kron(np.diag(signs), np.eye(3)) * offset / 2
    for i in range(9):
        for j in range(i):
            vector = positions[i] - positions[j]
            if np.linalg.norm(vector) < 1.2:
                block = contact_block(vector)
                h[3*i:3*i+3, 3*j:3*j+3] = block
                h[3*j:3*j+3, 3*i:3*i+3] = block.T
    return h


def compare_levels(angle, offset=0.0):
    h0, h = junction(0, offset), junction(angle, offset)
    assert np.allclose(h0[0::3, 1::3], 0, atol=1e-14)
    change = h - h0
    a, b = slice(3*ATOM_A, 3*ATOM_A+3), slice(3*ATOM_B, 3*ATOM_B+3)
    change[a, b] = 0
    change[b, a] = 0
    assert np.allclose(change, 0, atol=1e-12)
    ex, vx = np.linalg.eigh(h0[0::3, 0::3])
    ey, vy = np.linalg.eigh(h0[1::3, 1::3])
    x, y = vx[:, -1], vy[:, -1]
    mixing = DIFFERENCE * angle * (x[ATOM_A]*y[ATOM_B] + x[ATOM_B]*y[ATOM_A])
    gap = abs(ex[-1] - ey[-1])
    predicted = np.hypot(gap, 2 * mixing)
    energy, vector = np.linalg.eigh(h)
    actual = energy[-1] - energy[-2]
    # The two-level formula omits diagonal changes and remote levels, both O(angle^2).
    assert abs(actual - predicted) < DIFFERENCE * angle**2
    x_weight = np.sum(vector[0::3, -1]**2)
    return ex[-1], ey[-1], gap, abs(mixing), predicted, actual, x_weight


for angle in (TILT / 2, TILT):
    compare_levels(angle)
assert np.allclose(np.linalg.eigvalsh(junction(TILT)),
                   np.linalg.eigvalsh(junction(-TILT)), atol=1e-11)
equal_atoms = compare_levels(TILT)
P_OFFSET = 2.0
unlike_atoms = compare_levels(TILT, P_OFFSET)

tilted = contact_block((np.cos(TILT), np.sin(TILT), 0))
linear = DIFFERENCE * TILT
relative_error = linear / tilted[0, 1] - 1
assert np.isclose(relative_error, 2 * TILT**2 / 3, rtol=0.01)

# On-site p_x-p_y coupling through the neighbour's s orbital.
# This is not the whole effect of s orbitals: in the T-junction, the s orbital of B
# also joins p_x on A to p_y on the atoms beside B, by roughly 180-250 meV even at
# zero tilt. That cancels for the symmetric top column state, but not in general.
V_SP, SP_GAP = 1.5, 9.0
three = np.array([[0, 0, V_SP*np.cos(TILT)], [0, 0, V_SP*np.sin(TILT)],
                  [V_SP*np.cos(TILT), V_SP*np.sin(TILT), -SP_GAP]])
energy, vector = np.linalg.eigh(three)
left, _, right = np.linalg.svd(vector[:2, 1:])
rotation = left @ right
via_s = (rotation @ np.diag(energy[1:]) @ rotation.T)[0, 1]
# Fourth-order terms are smaller by about (V_SP/SP_GAP)^2, or 3 percent.
assert np.isclose(via_s, TILT * V_SP**2 / SP_GAP, rtol=0.05)

# Rough exponential decay from first to second neighbours.
# The result depends strongly on the assumed decay length: 0.08 nm instead of
# 0.05 nm would give about 265 meV.
DECAY_NM = 0.05
reduction = np.exp(-(np.sqrt(2) - 1) * CONTACT_NM / DECAY_NM)
second_neighbour = reduction * contact_block((1, 1, 0))[0, 1]

# Atomic spin-orbit coupling from L.S in the real p basis.
SO_SPLITTING = 0.8
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ls = sum(np.kron(-1j * levi[k], pauli[k] / 2) for k in range(3))
ls_levels = np.linalg.eigvalsh(ls)
so_coupling = SO_SPLITTING * abs(ls[0, 2]) / (ls_levels[-1] - ls_levels[0])
assert np.isclose(so_coupling, SO_SPLITTING / 3)

# Thermal tilt: two uncorrelated Einstein oscillators, one transverse direction.
MASS_U, PHONON_MEV, TEMPERATURE = 120.0, 10.0, 300.0
quantum = PHONON_MEV * 1e-3 * const.e
mass = MASS_U * const.atomic_mass
omega = quantum / const.hbar
variance = const.hbar / (2 * mass * omega)
variance /= np.tanh(quantum / (2 * const.k * TEMPERATURE))
displacement_nm = np.sqrt(variance) * 1e9
thermal_tilt = np.sqrt(2) * displacement_nm / CONTACT_NM
thermal_coupling = DIFFERENCE * thermal_tilt


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Direct Gaussian test (atomic units)")
show("contact length", distance, "bohr")
show("sigma integral", g_sigma, "hartree", 6)
show("pi integral", g_pi, "hartree", 6)
show("slope by finite difference", slope_direct, "hartree/bohr", 7)
show("slope from formula", slope_formula, "hartree/bohr", 7)
print("Rough Ge-Sb-Te example")
show("contact length", CONTACT_NM, "nm", 2)
show("V_sigma", V_SIGMA, "eV", 2)
show("V_pi", V_PI, "eV", 2)
show("V_sigma - V_pi", DIFFERENCE, "eV", 2)
show("tilt", np.degrees(TILT), "degrees", 2)
show("tilt in radians", TILT, "rad", 6)
show("transverse shift at fixed length", CONTACT_NM*np.sin(TILT), "nm", 5)
show("linear coupling", linear * 1000, "meV", 3)
show("full coupling", tilted[0, 1] * 1000, "meV", 3)
show("relative error of linear law", relative_error * 100, "percent", 4)
show("change of H_xx", (tilted[0, 0] - V_SIGMA) * 1000, "meV", 3)
show("change of H_yy", (tilted[1, 1] - V_PI) * 1000, "meV", 3)
for degrees in (1, 4, 8):
    angle = np.radians(degrees)
    full = contact_block((np.cos(angle), np.sin(angle), 0))[0, 1]
    print(f"at {degrees} degrees, linear and full coupling: "
          f"{DIFFERENCE*angle*1000:.2f}, {full*1000:.2f} meV")
for name, data in (("equal atoms", equal_atoms), ("unlike atoms", unlike_atoms)):
    print(f"T-junction, {name}")
    show("top p_x level before tilt", data[0], "eV", 5)
    show("top p_y level before tilt", data[1], "eV", 5)
    show("gap before tilt", data[2] * 1000, "meV", 2)
    show("level coupling |W|", data[3] * 1000, "meV", 2)
    show("two-level separation", data[4] * 1000, "meV", 2)
    show("diagonalized separation", data[5] * 1000, "meV", 2)
    show("p_x weight of upper level", data[6], "", 3)
print("Neglected effects, rough inputs")
show("p on-site offset for unlike atoms", P_OFFSET, "eV", 1)
print(f"s-p integral and s-p gap: {V_SP:.1f}, {SP_GAP:.1f} eV")
show("on-site coupling through s", via_s * 1000, "meV", 2)
show("hopping decay length", DECAY_NM, "nm", 2)
show("second-neighbour p_x-p_y coupling", second_neighbour * 1000, "meV", 1)
show("atomic spin-orbit splitting", SO_SPLITTING, "eV", 1)
show("spin-orbit p_x-p_y coupling", so_coupling * 1000, "meV", 1)
print(f"mass, phonon energy, temperature: {MASS_U:.0f} u, "
      f"{PHONON_MEV:.0f} meV, {TEMPERATURE:.0f} K")
show("rms displacement per direction", displacement_nm, "nm", 4)
show("rms thermal tilt", np.degrees(thermal_tilt), "degrees", 2)
show("rms thermal coupling", thermal_coupling * 1000, "meV", 1)
print("no test failed")
```

It prints:

```
Direct Gaussian test (atomic units)
contact length: 5.6692 bohr
sigma integral: 0.415944 hartree
pi integral: -0.126453 hartree
slope by finite difference: 0.0956744 hartree/bohr
slope from formula: 0.0956746 hartree/bohr
Rough Ge-Sb-Te example
contact length: 0.30 nm
V_sigma: 2.00 eV
V_pi: -0.50 eV
V_sigma - V_pi: 2.50 eV
tilt: 2.00 degrees
tilt in radians: 0.034907 rad
transverse shift at fixed length: 0.01047 nm
linear coupling: 87.266 meV
full coupling: 87.196 meV
relative error of linear law: 0.0813 percent
change of H_xx: -3.045 meV
change of H_yy: 3.045 meV
at 1 degrees, linear and full coupling: 43.63, 43.62 meV
at 4 degrees, linear and full coupling: 174.53, 173.97 meV
at 8 degrees, linear and full coupling: 349.07, 344.55 meV
T-junction, equal atoms
top p_x level before tilt: 3.47695 eV
top p_y level before tilt: 3.48876 eV
gap before tilt: 11.81 meV
level coupling |W|: 23.30 meV
two-level separation: 48.06 meV
diagonalized separation: 48.21 meV
p_x weight of upper level: 0.370
T-junction, unlike atoms
top p_x level before tilt: 3.61789 eV
top p_y level before tilt: 3.62925 eV
gap before tilt: 11.35 meV
level coupling |W|: 22.40 meV
two-level separation: 46.22 meV
diagonalized separation: 46.34 meV
p_x weight of upper level: 0.371
Neglected effects, rough inputs
p on-site offset for unlike atoms: 2.0 eV
s-p integral and s-p gap: 1.5, 9.0 eV
on-site coupling through s: 8.49 meV
hopping decay length: 0.05 nm
second-neighbour p_x-p_y coupling: 104.1 meV
atomic spin-orbit splitting: 0.8 eV
spin-orbit p_x-p_y coupling: 266.7 meV
mass, phonon energy, temperature: 120 u, 10 meV, 300 K
rms displacement per direction: 0.0095 nm
rms thermal tilt: 2.58 degrees
rms thermal coupling: 112.5 meV
no test failed
```
